# Why a Filled Band Carries No Current and a Hole Does: a program that tests the result

```python
# Result under test: a completely filled band carries no electric and no heat
# current, because both are zone integrals of gradients of periodic functions.
# With one electron missing at wavevector k_e, a ring of length L carries
#   electric current  +e v(k_e)/L,   heat current  (mu - E(k_e)) v(k_e)/L,
# where v = (1/hbar) dE/dk, mu is the chemical potential, electron charge is -e.
# Example band: E(k) = 2 t cos(k a), lattice constant a, hopping t > 0.
import numpy as np
from scipy.constants import e, hbar, m_e, k as k_B

hbar_eV = hbar / e   # eV s

# --- Continuum crystal: band velocity and energy flux (hbar = 1, hbar^2/2m = 1)
G = np.arange(-12, 13)
V_fourier = {1: 0.3, -1: 0.3, 2: -0.2j, -2: 0.2j}  # 0.6 cos x + 0.4 sin 2x


def continuum_states(q):
    H = np.diag((q + G) ** 2).astype(complex)
    for shift, value in V_fourier.items():
        H += value * np.eye(len(G), k=-shift)
    return np.linalg.eigh(H)


q0, dq, x0 = 0.23, 1e-4, 0.7
energies, coeffs = continuum_states(q0)
slope = (continuum_states(q0 + dq)[0][0]
         - continuum_states(q0 - dq)[0][0]) / (2 * dq)
velocity_from_momentum = np.sum(2 * (q0 + G) * abs(coeffs[:, 0]) ** 2)
assert abs(slope - velocity_from_momentum) < 1e-6
waves = np.exp(1j * (q0 + G) * x0) / np.sqrt(2 * np.pi)
psi = np.sum(coeffs[:, 0] * waves)
dpsi = np.sum(1j * (q0 + G) * coeffs[:, 0] * waves)
assert abs(2 * np.imag(np.conj(psi) * dpsi) - slope / (2 * np.pi)) < 1e-6


def superposition(x, time, x_order=0, t_order=0):
    total = 0
    for band, weight in ((0, 0.8), (1, 0.6)):
        total += weight * (-1j * energies[band]) ** t_order * np.sum(
            coeffs[:, band] * (1j * (q0 + G)) ** x_order
            * np.exp(1j * (q0 + G) * x - 1j * energies[band] * time))
    return total


def energy_density(x, time):
    potential = 0.6 * np.cos(x) + 0.4 * np.sin(2 * x)
    return (abs(superposition(x, time, 1)) ** 2
            + potential * abs(superposition(x, time)) ** 2)


def energy_flux(x, time):
    return -2 * np.real(np.conj(superposition(x, time, 1))
                        * superposition(x, time, 0, 1))


step, time0 = 1e-4, 0.4
density_rate = (energy_density(x0, time0 + step)
                - energy_density(x0, time0 - step)) / (2 * step)
flux_slope = (energy_flux(x0 + step, time0)
              - energy_flux(x0 - step, time0)) / (2 * step)
assert abs(density_rate) > 1e-3
assert abs(density_rate + flux_slope) < 1e-5

# --- Oblique 2D lattice, two bands, no k -> -k symmetry: zone integrals
a1, a2 = np.array([1.0, 0.0]), np.array([0.3, 1.2])


def lower_band(th1, th2):
    """Energy and Cartesian velocity of the lower band (hbar = 1)."""
    H = np.zeros(th1.shape + (2, 2), complex)
    D1, D2 = np.zeros_like(H), np.zeros_like(H)
    H[..., 0, 0] = 1.5 + 0.4 * np.cos(th1 + 0.7)
    H[..., 1, 1] = -1.5 + 0.5 * np.cos(th2 + 0.3) + 0.3 * np.sin(th1)
    H[..., 0, 1] = 0.5 + 0.4 * np.exp(-1j * th1) + 0.3j * np.exp(1j * th2)
    H[..., 1, 0] = np.conj(H[..., 0, 1])
    D1[..., 0, 0] = -0.4 * np.sin(th1 + 0.7)
    D1[..., 1, 1] = 0.3 * np.cos(th1)
    D1[..., 0, 1] = -0.4j * np.exp(-1j * th1)
    D1[..., 1, 0] = np.conj(D1[..., 0, 1])
    D2[..., 1, 1] = -0.5 * np.sin(th2 + 0.3)
    D2[..., 0, 1] = -0.3 * np.exp(1j * th2)
    D2[..., 1, 0] = np.conj(D2[..., 0, 1])
    values, vectors = np.linalg.eigh(H)
    u = vectors[..., :, 0]
    g1 = np.einsum('...i,...ij,...j->...', u.conj(), D1, u).real
    g2 = np.einsum('...i,...ij,...j->...', u.conj(), D2, u).real
    return values[..., 0], g1[..., None] * a1 + g2[..., None] * a2


nodes, weights = np.polynomial.legendre.leggauss(80)


def zone_average(upper1, weight_function):
    th1 = upper1 * (nodes + 1) / 2
    th2 = np.pi * (nodes + 1)
    T1, T2 = np.meshgrid(th1, th2, indexing='ij')
    E, v = lower_band(T1, T2)
    W = np.outer(weights * upper1 / 2, weights * np.pi) / (2 * np.pi) ** 2
    return np.einsum('ij,ijc->c', W * weight_function(E), v)


mu_2d = 0.3
full_charge = zone_average(2 * np.pi, lambda E: np.ones_like(E))
full_heat = zone_average(2 * np.pi, lambda E: E - mu_2d)
thermal = zone_average(2 * np.pi, lambda E: 1 / (np.exp((E + 1.6) / 0.3) + 1))
half_charge = zone_average(np.pi, lambda E: np.ones_like(E))
half_heat = zone_average(np.pi, lambda E: E - mu_2d)
assert max(abs(full_charge)) < 1e-6 and max(abs(full_heat)) < 1e-6
assert max(abs(thermal)) < 1e-6
assert max(abs(half_charge)) > 1e-2 and max(abs(half_heat)) > 1e-2
angles = np.array([0.9])
asymmetry = abs(lower_band(angles, angles)[0]
                - lower_band(-angles, -angles)[0])[0]
assert asymmetry > 0.05

# --- Cosine band on a ring; currents measured in real space
t, a, N, mu = 1.0, 0.4e-9, 100, 2.5   # eV, m, cells, eV
L = N * a
sites = np.arange(N)
H = np.zeros((N, N))
H[(sites + 1) % N, sites] = t
H[sites, (sites + 1) % N] = t
m_values = np.arange(-N // 2, N // 2)
ka = 2 * np.pi * m_values / N
bloch = np.exp(1j * np.outer(sites, ka)) / np.sqrt(N)
E_k = 2 * t * np.cos(ka)
assert np.allclose(H @ bloch, bloch * E_k, atol=1e-12)
cut = N // 2 - 1   # flow is measured from site cut to site cut + 1


def particle_flow(rho):
    return 2 / hbar_eV * np.imag(H[cut + 1, cut] * rho[cut, cut + 1])


K = H - mu * np.eye(N)


def local_heat(i):
    P = np.zeros((N, N))
    P[i, i] = 1
    return (P @ K + K @ P) / 2


heat_operator = np.zeros((N, N), complex)
for left in range(cut - 2, cut + 1):
    for right in range(cut + 1, cut + 4):
        A, B = local_heat(left), local_heat(right)
        heat_operator += 1j / hbar_eV * (A @ B - B @ A)


def heat_flow(rho):   # watt; operator is in eV/s
    return e * np.real(np.trace(rho @ heat_operator))


filled = 2 * bloch @ bloch.conj().T   # both spins
assert np.allclose(filled, 2 * np.eye(N), atol=1e-11)
m_missing = -N // 10
index = int(np.where(m_values == m_missing)[0][0])
missing = bloch[:, index]
one_missing = filled - np.outer(missing, missing.conj())

v_hole = -2 * t * a / hbar_eV * np.sin(ka[index])
E_missing = E_k[index]
I_hole = e * v_hole / L
Q_hole = e * (mu - E_missing) * v_hole / L
I_filled, Q_filled = -e * particle_flow(filled), heat_flow(filled)
I_measured, Q_measured = -e * particle_flow(one_missing), heat_flow(one_missing)
assert abs(I_filled) < 1e-9 * I_hole and abs(Q_filled) < 1e-9 * Q_hole
assert abs(I_measured / I_hole - 1) < 1e-9
assert abs(Q_measured / Q_hole - 1) < 1e-9

# crystal momentum of the remaining electrons, from the translation operator
translation = np.roll(np.eye(N), -1, axis=0)
single_factor = np.vdot(missing, translation @ missing)
remaining_factor = np.linalg.det(translation) ** 2 / single_factor
assert abs(remaining_factor - np.exp(-1j * ka[index])) < 1e-9

# opposing contributions of right and left movers in the filled band
flow_k = np.array([particle_flow(np.outer(b, b.conj())) for b in bloch.T])
heat_k = np.array([heat_flow(np.outer(b, b.conj())) for b in bloch.T])
threshold = 1e-8 * max(abs(flow_k))
movers_right, movers_left = flow_k > threshold, flow_k < -threshold
I_right, I_left = (-2 * e * flow_k[s].sum() for s in (movers_right, movers_left))
Q_right, Q_left = (2 * heat_k[s].sum() for s in (movers_right, movers_left))
# finite k spacing gives a relative deviation of a few 1e-4
assert abs(I_right / (-e * 4 * t / (np.pi * hbar_eV)) - 1) < 1e-3
Q_integral = e * ((2*t - mu)**2 - (2*t + mu)**2) / (2 * np.pi * hbar_eV)
assert abs(Q_right / Q_integral - 1) < 1e-3

# partly filled band, before and after a rigid shift in k
m_occupied = np.arange(N // 4, 3 * N // 4 + 1)
shift_steps = 5


def occupied_current(m_list):
    states = np.exp(2j * np.pi * np.outer(sites, m_list) / N) / np.sqrt(N)
    return -e * particle_flow(2 * states @ states.conj().T)


I_unshifted = occupied_current(m_occupied)
I_shifted = occupied_current(m_occupied + shift_steps)
I_full_shifted = occupied_current(m_values + shift_steps)
edges = np.array([m_occupied[0] - 0.5, m_occupied[-1] + 0.5]) + shift_steps
E_left, E_right = 2 * t * np.cos(2 * np.pi * edges / N)
I_edges = -e * (E_right - E_left) / (np.pi * hbar_eV)
assert abs(I_unshifted) < 1e-9 * abs(I_shifted)
assert abs(I_full_shifted) < 1e-9 * abs(I_shifted)
assert abs(I_shifted / I_edges - 1) < 1e-3   # finite k spacing

# --- Vacancy packet at the band top in a field: evolution of the whole band
field = 5e7   # V/m, along +x
n_chain, start, width = 241, 100, 12.0
x = np.arange(n_chain)
H_field = t * (np.eye(n_chain, k=1) + np.eye(n_chain, k=-1))
H_field = H_field + np.diag(field * a * x)   # electron potential energy, eV
packet = np.exp(-(x - start) ** 2 / (4 * width ** 2))
packet /= np.linalg.norm(packet)
levels, modes = np.linalg.eigh(H_field)


def hole_displacement(time):
    U = (modes * np.exp(-1j * levels * time / hbar_eV)) @ modes.T
    rho = U @ (np.eye(n_chain) - np.outer(packet, packet)) @ U.conj().T
    deficit = 1 - np.real(np.diag(rho))
    assert abs(deficit.sum() - 1) < 1e-9
    return a * (np.sum(x * deficit) - start)


time_long = hbar_eV / (field * a)
time_short = 0.1 * time_long
hole_mass = hbar ** 2 / (2 * t * e * a ** 2)
d_long, d_short = hole_displacement(time_long), hole_displacement(time_short)
d_long_formula = 2 * t / field * (1 - np.cos(field * a * time_long / hbar_eV))
d_short_formula = e * field * time_short ** 2 / (2 * hole_mass)
# finite packet width lowers the displacement by about 0.1 percent
assert abs(d_long / d_long_formula - 1) < 5e-3
assert abs(d_short / d_short_formula - 1) < 5e-3

T = 300.0
empty_top = 1 / (np.exp((mu - 2 * t) * e / (k_B * T)) + 1)
assert empty_top < 1e-6

print(f"hopping t = {t:.1f} eV")
print(f"lattice constant a = {a*1e9:.1f} nm")
print(f"cells N = {N}, electrons in filled band = {2*N}")
print(f"ring length L = {L*1e9:.1f} nm")
print(f"chemical potential mu = {mu:.1f} eV")
print(f"band bottom, top = {E_k.min():.1f}, {E_k.max():.1f} eV")
print(f"empty fraction of top state at {T:.0f} K = {empty_top:.1e}")
print(f"largest band speed 2ta/hbar = {2*t*a/hbar_eV:.4e} m/s")
print("Filled band:")
print(f"current of right movers = {I_right*1e6:.2f} microampere")
print(f"current of left movers = {I_left*1e6:.2f} microampere")
print(f"total current, magnitude = {abs(I_filled)*1e6:.1e} microampere")
print(f"heat current of right movers = {Q_right*1e6:.2f} microwatt")
print(f"heat current of left movers = {Q_left*1e6:.2f} microwatt")
print(f"total heat current, magnitude = {abs(Q_filled)*1e6:.1e} microwatt")
print("One electron missing:")
print(f"k_e a = {ka[index]:.4f} rad = {ka[index]/np.pi:.2f} pi")
print(f"energy of missing electron = {E_missing:.4f} eV")
print(f"mu - E(k_e) = {mu-E_missing:.4f} eV")
print(f"velocity v(k_e) = {v_hole:.4e} m/s")
print(f"current, hole formula = {I_hole*1e6:.4f} microampere")
print(f"current, real-space bond = {I_measured*1e6:.4f} microampere")
print(f"heat current, hole formula = {Q_hole*1e6:.4f} microwatt")
print(f"heat current, real-space cut = {Q_measured*1e6:.4f} microwatt")
print("Partly filled band, shifted in k:")
print(f"occupied k values = {len(m_occupied)} of {N}, two spins each")
print(f"shift = {shift_steps} k steps = {2*np.pi*shift_steps/N:.4f}/a")
print(f"current before shift, size = {abs(I_unshifted)*1e6:.1e} microampere")
print(f"edge energies left, right = {E_left:.4f}, {E_right:.4f} eV")
print(f"current, state sum = {I_shifted*1e6:.2f} microampere")
print(f"current, edge formula = {I_edges*1e6:.2f} microampere")
print(f"filled band, same shift = {abs(I_full_shifted)*1e6:.1e} microampere")
print("Vacancy released at band top in a field:")
print(f"field = {field:.1e} V/m, packet width = {width:.0f} cells")
print(f"hole mass at top = {hole_mass/m_e:.4f} electron masses")
print(f"short time = {time_short*1e15:.3f} fs")
print(f"displacement, evolved = {d_short*1e9:.4f} nm")
print(f"displacement, constant mass = {d_short_formula*1e9:.4f} nm")
print(f"long time = {time_long*1e15:.2f} fs")
print(f"displacement, evolved = {d_long*1e9:.3f} nm")
print(f"displacement, cosine band = {d_long_formula*1e9:.3f} nm")
print("Two-dimensional band without k -> -k symmetry (model units):")
print(f"E(k) - E(-k) at a sample point, size = {asymmetry:.3f}")
print(f"full-zone mean velocity, largest part = {max(abs(full_charge)):.1e}")
print(f"full-zone mean (E-mu)v, largest part = {max(abs(full_heat)):.1e}")
print(f"half-zone velocity integral, largest = {max(abs(half_charge)):.3f}")
print(f"half-zone (E-mu)v integral, largest = {max(abs(half_heat)):.3f}")
print("PASS")
```

Printed output:

```
hopping t = 1.0 eV
lattice constant a = 0.4 nm
cells N = 100, electrons in filled band = 200
ring length L = 40.0 nm
chemical potential mu = 2.5 eV
band bottom, top = -2.0, 2.0 eV
empty fraction of top state at 300 K = 4.0e-09
largest band speed 2ta/hbar = 1.2154e+06 m/s
Filled band:
current of right movers = -309.82 microampere
current of left movers = 309.82 microampere
total current, magnitude = 1.5e-13 microampere
heat current of right movers = -774.55 microwatt
heat current of left movers = 774.55 microwatt
total heat current, magnitude = 4.5e-13 microwatt
One electron missing:
k_e a = -0.6283 rad = -0.20 pi
energy of missing electron = 1.6180 eV
mu - E(k_e) = 0.8820 eV
velocity v(k_e) = 7.1440e+05 m/s
current, hole formula = 2.8615 microampere
current, real-space bond = 2.8615 microampere
heat current, hole formula = 2.5237 microwatt
heat current, real-space cut = 2.5237 microwatt
Partly filled band, shifted in k:
occupied k values = 51 of 100, two spins each
shift = 5 k steps = 0.3142/a
current before shift, size = 1.8e-13 microampere
edge energies left, right = -0.5580, 0.6775 eV
current, state sum = -95.74 microampere
current, edge formula = -95.72 microampere
filled band, same shift = 1.2e-13 microampere
Vacancy released at band top in a field:
field = 5.0e+07 V/m, packet width = 12 cells
hole mass at top = 0.2381 electron masses
short time = 3.291 fs
displacement, evolved = 0.1997 nm
displacement, constant mass = 0.2000 nm
long time = 32.91 fs
displacement, evolved = 18.372 nm
displacement, cosine band = 18.388 nm
Two-dimensional band without k -> -k symmetry (model units):
E(k) - E(-k) at a sample point, size = 0.476
full-zone mean velocity, largest part = 4.3e-17
full-zone mean (E-mu)v, largest part = 1.1e-16
half-zone velocity integral, largest = 0.035
half-zone (E-mu)v integral, largest = 0.066
PASS
```
